# Why complete condensation of trifunctional silanes need not produce a gel

A solution of methylsilanetriol, CH₃Si(OH)₃, is condensed until spectroscopy finds no SiOH left. Each silicon atom had three reactive groups, and each now has three Si–O–Si bridges. It seems natural to conclude that the material has set into one continuous network, which a good solvent could swell but not dissolve. The conclusion does not follow: the product may consist entirely of small molecules.

## The counter-example: a T8 cage

Let every silicon carry one inert organic group R and three condensable sites. Condensation joins two sites and releases water:

$$
\mathrm{Si{-}OH+HO{-}Si\;\rightarrow\;Si{-}O{-}Si+H_2O}.
$$

The conversion $p$ is the fraction of all sites that have reacted. A molecule with $N$ silicon atoms has $3N$ sites, and each bridge uses two of them. With $B$ bridges,

$$
p=\frac{2B}{3N}.
$$

Place one silicon at each corner of a cube and one bridging oxygen along each edge. This is the T8 cage, $(\mathrm{RSiO_{1.5}})_8$. A cube has 8 corners and 12 edges, with three edges at each corner, so

$$
p=\frac{2\times12}{3\times8}=1.
$$

All 24 sites are used, and the molecule has no site left through which to grow. For R = CH₃ its molar mass is about 537 g/mol. A sample made only of such cages is completely condensed, yet its largest molecule contains eight silicon atoms. A gel, by contrast, is a molecule that holds a finite share of all the silicon however large the sample is made.

The same conversion is also compatible with a gel. Take 400,000 silicon atoms in a computer simulation, join all their sites in random pairs, and identify the connected molecules. The largest holds a share 1.0000 of the silicon, to the digits shown. In both samples every silicon has three bridges, the environment called T3, apart from a rare atom in the random sample that the pairing joins to itself, on average one per sample. Neither the conversion nor the count of T3 silicon tells the two apart.

## What the usual gel criterion assumes

Suppose that molecules grow as trees, without rings, and that every site has reacted with the same probability $p$. Arriving at a silicon through one bridge, we find two further sites, of which $2p$ on average have reacted. Growth can continue without limit once $2p>1$, so the gel point is $p=1/2$.

Rings are what this argument leaves out. A connected molecule needs $N-1$ bridges to hold it together as a tree, and each additional bridge closes one independent ring. The number of independent rings is therefore

$$
R_{\rm ring}=B-(N-1)=B-N+1 .
$$

A finite tree has $B=N-1$, and hence

$$
p_{\rm tree}=\frac{2(N-1)}{3N}=\frac23-\frac{2}{3N}<\frac23 .
$$

A finite molecule can thus reach complete conversion only by closing rings. Setting $p=1$ gives $B=3N/2$, and the required number is

$$
R_{\rm ring}=\frac{3N}{2}-N+1=\frac N2+1 .
$$

For T8 this is five. A cube has six faces, but the ring around the sixth face follows from the other five, so only five are independent.

Summing the ring formula over a whole sample gives the general count. Let $m$ be the number of molecules per silicon and $r$ the number of independent rings per silicon. There are $3p/2$ bridges per silicon, so $r=3p/2-1+m$, or

$$
m=1-\frac{3p}{2}+r .
$$

At $p=1$ this becomes $m=r-1/2$. The cages have $r=5/8=0.625$ and $m=1/8$, one molecule per eight silicon atoms. The random network has $r=0.5000$ and $m$ close to zero. Conversion fixes the number of bridges; the rings decide how many molecules those bridges leave.

## The correct statement for a mixture

Let a fixed fraction $w$ of the silicon sit in intact T8 cages that take no further part in the reaction. Call the remaining silicon the pool. Its sites react at random with equal reactivity, and its own conversion is $q$. The sample is large.

**Statement.** For $w<1$, the overall conversion at the gel point is

$$
p_c=\frac{1+w}{2}.
$$

Above it, the gel contains the silicon share

$$
G=(1-w)\left[1-\left(\frac{1-q}{q}\right)^3\right],
\qquad q=\frac{p-w}{1-w}.
$$

At complete conversion $G=1-w$. If $w=1$ there is no pool, and no gel forms even though $p=1$.

**Proof.** All cage sites have reacted, while a fraction $q$ of the pool sites has. Both groups have three sites per silicon, so

$$
p=w+(1-w)q .
$$

Solving for $q$ gives the expression in the statement.

In a large pool, a site on a small molecule has a vanishing chance of choosing a partner on that same molecule. Rings can therefore be neglected in the finite pool molecules, and the tree argument applies to the pool alone. Its gel point is $2q=1$. Substitution gives

$$
p_c=w+\frac{1-w}{2}=\frac{1+w}{2}.
$$

To find the gel share, let $u$ be the probability that a randomly chosen pool site leads only to a finite branch. The site is unreacted with probability $1-q$, and the branch then ends at once. With probability $q$ it has reacted, and both further sites on its partner must lead to finite branches. Hence

$$
u=1-q+q u^2 .
$$

Moving all terms to one side and factorizing,

$$
q u^2-u+1-q=(u-1)\,[\,q u-(1-q)\,]=0,
$$

so the roots are $u=1$ and $u=(1-q)/q$.

To choose between them, let $u_k$ be the probability that the branch ends within $k$ generations, starting from $u_0=0$. Then $u_{k+1}=1-q+q u_k^2$. The right-hand side increases with $u_k$, so the sequence rises and cannot pass the smallest non-negative root. It converges to that root. For $q\le1/2$ the smallest root is 1, and there is no gel. For $q>1/2$ it is $(1-q)/q$.

A pool silicon belongs to a finite molecule if all three of its sites lead to finite branches, which has probability $u^3$. In this random-pairing model the silicon atoms with unlimited branches are taken to form a single giant molecule, as the simulations below support. Multiplying $1-u^3$ by the pool fraction $1-w$ gives $G$. At $p=1$ we have $q=1$ and $u=0$, so $G=1-w$. ∎

The limits show what the cages do. With $w=0$ the usual value $p_c=1/2$ returns. As $w$ approaches 1, the gel point approaches complete conversion, and the gel available there shrinks to nothing.

## A film with most of its silicon in cages

Consider a spin-on methylsilsesquioxane film 500 nm thick, a rough typical value, and choose $w=0.60$. Its gel point is $p_c=(1+0.60)/2=0.80$.

At $p=0.75$ the pool conversion is

$$
q=\frac{0.75-0.60}{0.40}=0.375,
$$

which is below $1/2$. There is no gel. Without cages, the same overall conversion would give $q=0.75$, $u=0.25/0.75=1/3$ and $G=1-1/27=0.963$. Holding $p$ fixed and changing only the cage fraction therefore changes the prediction from an almost complete gel to none.

The size of the finite molecules can also be found. Starting from a random pool silicon, there are on average $3q$ first neighbours, and each later generation is larger by a factor $2q$. The mean size of the molecule containing that silicon is

$$
1+3q\left[1+2q+(2q)^2+\cdots\right]
=1+\frac{3q}{1-2q}
=\frac{1+q}{1-2q}.
$$

For $q=0.375$ this is $1.375/0.25=5.5$ silicon atoms. Averaged over all silicon, including the cages, the mean is $0.60\times8+0.40\times5.5=7.0$. Random pairing of the free sites in a sample of 400,000 silicon atoms gave 6.99, and the largest molecule had 63 silicon atoms.

At $p=0.90$ the pool conversion is $q=0.30/0.40=0.75$, so again $u=1/3$. Now

$$
G=0.40\left(1-\frac1{27}\right)=0.385 .
$$

The simulation gave the same share to three digits. A solvent that removes all finite molecules would extract 61% of the silicon. If the remaining gel collapsed to a dense layer of the original density and area, with equal mass per silicon, its thickness would be $500\times0.385=193$ nm.

Equal mass is an approximation. A fully condensed methyl unit weighs 67.12 g/mol. An unreacted site carries OH in place of half a bridging oxygen, which adds 9.01 g/mol. The gel contains such sites and the cages do not. Counting them in the simulated sample raises the gel's mass share to 0.405 and the thickness to 202 nm.

## When the cages or the pool behave differently

The result assumes that the cages stay closed. Water can open a bridge and restore two SiOH sites. Cutting one or two edges cannot split a cube, so an opened cage remains one molecule and becomes a building block with two or four sites.

To treat such blocks, let $n_f$ be the number of units with $f$ open sites, per silicon atom in the sample. A randomly chosen site belongs to a unit of type $f$ with probability proportional to $f n_f$, and that unit offers $f-1$ further sites. If a fraction $q$ of the open sites reacts, the gel condition is

$$
q_c\,\frac{\sum_f f(f-1)n_f}{\sum_f f n_f}=1 .
$$

At this point $(1-q_c)\sum_f f n_f$ sites per silicon are still unreacted, out of three. Hence

$$
p_c=1-\frac{(1-q_c)\sum_f f n_f}{3}.
$$

Here there are $0.60/8=0.075$ cages and 0.40 pool units per silicon. With two bridges opened in every cage,

$$
q_c=\frac{4(0.075)+3(0.40)}{12(0.075)+6(0.40)}
=\frac{1.5}{3.3}=0.455,
$$

and $p_c=1-0.545\times1.5/3=0.727$. The film at $p=0.75$ is now past its gel point, and a simulation with two randomly chosen bridges opened in each cage gave a gel share of 0.44; samples of this size scatter with a standard deviation of about 0.006 around the large-sample value, 0.43. This comparison holds the overall conversion fixed, so the bridges lost from the cages are replaced by bridges elsewhere. With only one bridge opened per cage, the same formulas give $p_c=0.788$, and the film at $p=0.75$ stays ungelled.

Small rings in the pool act the other way. If half of the pool silicon is first tied into four-silicon rings, each ring has four open sites. There are then 0.20 single units and 0.05 rings per silicon, and the gel point rises to 0.852.

Unequal reactivity also matters. Let every bond already on a silicon disfavour the next one by a factor $\rho$, so that the second bond carries $\rho$ and the third $\rho^2$. Give a silicon with $j$ bonds the corresponding equilibrium weight $\binom3j x^j\rho^{j(j-1)/2}$, where $x$ sets the extent of reaction. Bonds are still paired at random. If $P_j$ is the resulting probability of $j$ bonds, one further bond per bond reached requires

$$
2P_2+6P_3=P_1+2P_2+3P_3,
\qquad\text{so}\qquad 3P_3=P_1 .
$$

Inserting the weights gives $3x^3\rho^3=3x$, or $x=\rho^{-3/2}$. For $\rho=0.50$, $x=2.828$. The pool conversion $\sum_j jP_j/3$ is then 0.562, and the overall gel point is $0.60+0.40\times0.562=0.825$. These values belong to the equilibrium weights. If bonds instead form irreversibly, with each bond already on a silicon slowing the next by the same factor, mean-field rate equations give a pool gel conversion of 0.584 and an overall gel point of 0.834.

For a real film, the 500 nm thickness is ordinary, but $w=0.60$ was chosen to make the effect large and is not a measured composition. A film that relies on a gel to resist good solvents needs enough silicon outside closed, inert cages, or enough cages with more than two sites that can still react. Cages with only two such sites can link into chains and rings, but they cannot branch. Real curing can break the assumption of intact cages; in this example, two openings per cage move the gel point from 0.800 to 0.727. Evaporation of small molecules during cure and the spatial arrangement of the reacting sites are not included. To establish that a gel is present, conversion must be supplemented by a measurement of connectivity, such as the fraction that a good solvent leaves behind. The solvent must also dissolve the cages themselves, because undissolved cage crystals would be counted as gel.
